# Annealing Decay of a Superlattice's First Zone-Boundary Miniband Gap: a program that tests the result

```python
# Result under test: the first zone-boundary miniband gap of an annealed
# superlattice is 2*|V1(0)|*exp(-t/tau), tau = L^2/(4 pi^2 D), for a weak potential.
# L: period; D: interdiffusivity; V1: first Fourier coefficient of the band edge.
# E0 = hbar^2 pi^2/(2 m L^2): free-electron energy at the zone boundary.
# Lengths are in nm, energies in eV, times in s, masses in electron masses.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp

KINETIC = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
N = 160
u = (np.arange(N) + 0.5) / N


def barrier_profile(fraction):
    return (np.abs(u - 0.5) < fraction / 2).astype(float)


def harmonic(values, order):
    return np.mean(values * np.exp(-2j * np.pi * order * u))


def zone_edge_levels(potential, length, mass):
    """Lowest two levels with psi(z+L) = -psi(z), by finite differences."""
    mass = np.broadcast_to(mass, N)
    hop = KINETIC * 2 / (mass + np.roll(mass, -1)) / (length / N)**2
    h = np.diag(potential + hop + np.roll(hop, 1))
    i = np.arange(N - 1)
    h[i, i + 1] = h[i + 1, i] = -hop[:-1]
    h[0, -1] = h[-1, 0] = hop[-1]
    return np.linalg.eigvalsh(h)[:2]


def minigap(potential, length, mass):
    low, high = zone_edge_levels(potential, length, mass)
    return high - low


def anneal(initial, length, diffusivity, times, log_contrast=0.0):
    """Finite-volume diffusion; D varies as exp(log_contrast*(c-mean))."""
    width = length / N
    mean = initial.mean()

    def rate(_, c):
        right = np.roll(c, -1)
        local_d = diffusivity * np.exp(log_contrast * ((c + right) / 2 - mean))
        flux = local_d * (right - c) / width
        return (flux - np.roll(flux, 1)) / width

    result = solve_ivp(rate, (0, times[-1]), initial, method="LSODA",
                       t_eval=times, rtol=1e-8, atol=1e-10)
    assert result.success
    return result.y.T


# Rough typical inputs for GaAs/AlGaAs
L = 8.0
barrier_width = 4.0
al_fraction = 0.20
edge_slope = 0.80
m_well = 0.067
D_cm = 1e-18
T_anneal = 1123.15
T_use = 300.0
D = D_cm * 1e14
step = edge_slope * al_fraction
tau = L**2 / (4 * np.pi**2 * D)
E0 = KINETIC * np.pi**2 / (m_well * L**2)
V1 = step * np.sin(np.pi * barrier_width / L) / np.pi
gap0 = 2 * V1

# Diffusion: first and third harmonics, and conservation of the mean
scaled = np.array([0.0, 0.25, 1.0, 2.0, 3.0, 4.0])
start = barrier_profile(barrier_width / L)
profiles = anneal(start, L, D, scaled * tau)
c1 = np.array([abs(harmonic(p, 1)) for p in profiles])
assert np.allclose(c1, np.exp(-scaled) / np.pi, rtol=1e-3, atol=0)
c3_ratio = abs(harmonic(profiles[1], 3)) / abs(harmonic(start, 3))
assert abs(c3_ratio / np.exp(-9 * scaled[1]) - 1) < 5e-3
assert np.allclose(profiles.mean(axis=1), start.mean(), atol=1e-7)

# Complete chain: diffused profile, then diagonalization.
# The finite grid raises the gap by about 0.02 % at tau and 0.03 % at 2 tau;
# without this error the gap at 2 tau lies slightly below the formula.
formula = gap0 * np.exp(-scaled)
full = np.array([minigap(step * p, L, m_well) for p in profiles])
assert np.allclose(full[2:], formula[2:], rtol=2e-3, atol=0)
assert abs(full[0] / formula[0] - 1) < 0.02

# Unequal layers: prefactor and second-order correction.
# Reversing the potential separates odd and even orders in its strength.
fraction = 0.30
weak = 0.10 * E0
shape = barrier_profile(fraction)
gap_plus = minigap(weak * shape, L, m_well)
gap_minus = minigap(-weak * shape, L, m_well)
first_order = 2 * weak * np.sin(np.pi * fraction) / np.pi
assert abs((gap_plus + gap_minus) / 2 / first_order - 1) < 1e-3
n = np.arange(1, 2001)
vn = weak * np.sin(np.pi * n * fraction) / (np.pi * n)
second_order = np.sum(vn[:-1] * vn[1:] / (n[:-1] * (n[:-1] + 1) * E0))
assert abs((gap_minus - gap_plus) / 2 / second_order - 1) < 0.01

# Single-harmonic potential: leading fractional correction
q = 0.5
cosine_gap = minigap(2 * q * E0 * np.cos(2 * np.pi * u), L, m_well)
cosine_loss = 1 - cosine_gap / (2 * q * E0)
assert abs(cosine_loss / (q / 8)**2 - 1) < 0.02

# A longer period violates the weak-potential condition
L_long = 20.0
E0_long = KINETIC * np.pi**2 / (m_well * L_long**2)
full_long = minigap(step * start, L_long, m_well)
assert full_long / gap0 < 0.95

# Composition-dependent mass
mass_slope = 0.083
mass_gaps = []
for p in profiles:
    mass_gaps.append(minigap(step * p, L, m_well + mass_slope * al_fraction * p))
mass_gaps = np.array(mass_gaps)
mass_tau = m_well + mass_slope * al_fraction * profiles[2]
coupling = (step * harmonic(profiles[2], 1)
            - KINETIC * (np.pi / L)**2 * harmonic(1 / mass_tau, 1))
assert abs(mass_gaps[2] / (2 * abs(coupling)) - 1) < 0.01
mass_rate = np.log(mass_gaps[3] / mass_gaps[4])
assert abs(mass_rate - 1) < 0.01

# Two-band energy-dependent mass, solved separately for each miniband edge
band_gap = 1.42
valence_step = 0.09


def two_band_gap(profile):
    edges = []
    for band in (0, 1):
        energy = step / 2 + E0
        for _ in range(25):
            mass = m_well * (1 + (energy + valence_step * profile) / band_gap)
            previous = energy
            energy = zone_edge_levels(step * profile, L, mass)[band]
        assert abs(energy - previous) < 1e-9
        edges.append(energy)
    return edges[1] - edges[0]


kane = np.array([two_band_gap(p) for p in profiles])
kane_rate = np.log(kane[3] / kane[4])
assert abs(kane_rate - 1) < 0.01

# Band-edge bowing at fixed total step
bowing = 0.20
x_tau = al_fraction * profiles[2]
bowed_edge = (edge_slope - bowing * al_fraction) * x_tau + bowing * x_tau**2
bowed_gap = minigap(bowed_edge, L, m_well)
assert abs(bowed_gap / full[2] - 1) < 0.01

# Diffusivity differing by a factor of two between well and barrier
d_ratio = 2.0
varied = anneal(start, L, D, scaled * tau, np.log(d_ratio))
varied_gap = np.array([minigap(step * p, L, m_well) for p in varied])
varied_rate = np.log(varied_gap[4] / varied_gap[5])
assert abs(varied_rate - 1) < 5e-3

# Hopping between discrete atomic layers
layers = 28
ring = 2 * np.eye(layers)
ring -= np.roll(np.eye(layers), 1, axis=0) + np.roll(np.eye(layers), -1, axis=0)
layer_rate = np.linalg.eigvalsh(ring)[1] * layers**2 / (4 * np.pi**2)
assert abs(layer_rate - 1) < 0.01

# Furnace error, thermal energy, collision broadening and stack ends
k_ev = const.k / const.e
activation = 4.0
furnace_error = 5.0
d_factor = np.exp(activation / k_ev
                  * (1 / T_anneal - 1 / (T_anneal + furnace_error)))
thermal = k_ev * T_use
scatter_time = 0.2e-12
broadening = const.hbar / scatter_time / const.e
diffusion_length = np.sqrt(2 * D * 2 * tau)


def percent(new, old):
    return 100 * (new / old - 1)


print(f"Period, barrier width: {L:.1f}, {barrier_width:.1f} nm")
print(f"Al fraction in barriers: {al_fraction:.2f}")
print(f"Band-edge slope: {edge_slope:.2f} eV per unit Al fraction")
print(f"Band-edge step U: {1000*step:.1f} meV")
print(f"Electron mass: {m_well:.3f} electron masses")
print(f"Interdiffusivity: {D_cm:.1e} cm2/s = {D:.1e} nm2/s")
print(f"Anneal temperature: {T_anneal-273.15:.0f} C")
print(f"Decay time tau: {tau:.0f} s = {tau/3600:.3f} h")
print(f"Gap half-life: {tau*np.log(2)/3600:.3f} h")
print(f"Zone-boundary energy E0: {1000*E0:.2f} meV")
print(f"Initial V1: {1000*V1:.2f} meV; V1/(8 E0): {V1/(8*E0):.4f}")
print(f"Initial gap from formula: {1000*gap0:.2f} meV")
print("Gaps: formula / full constant-mass / two-band model")
for s, a, b, c in zip(scaled, formula, full, kane):
    print(f"t={s:.2f} tau ({s*tau/3600:.2f} h): "
          f"{1000*a:.3f} / {1000*b:.3f} / {1000*c:.3f} meV")
print(f"Full/formula difference at t=0: {percent(full[0], gap0):.2f} %")
print(f"Full/formula difference at tau, including grid error: {percent(full[2], formula[2]):.3f} %")
print(f"Third-harmonic survival at 0.25 tau: {c3_ratio:.4f}")
print(f"Cosine test V1/E0: {q:.2f}; fractional loss: {cosine_loss:.5f}")
print(f"Long period: {L_long:.1f} nm; E0: {1000*E0_long:.2f} meV")
print(f"Long-period V1/(8 E0): {V1/(8*E0_long):.3f}")
print(f"Long-period full initial gap: {1000*full_long:.2f} meV")
print(f"Long-period full/formula difference: {percent(full_long, gap0):.1f} %")
print(f"Mass slope: {mass_slope:.3f} electron masses per unit Al fraction")
print(f"Varying-mass gap change at 0, tau: {percent(mass_gaps[0], full[0]):.1f}, "
      f"{percent(mass_gaps[2], full[2]):.1f} %")
print(f"Varying-mass decay rate, 2 to 3 tau: {mass_rate:.4f} /tau")
print(f"Two-band gap, valence step: {band_gap:.2f}, {valence_step:.2f} eV")
print(f"Two-band gap change at 0, tau: {percent(kane[0], full[0]):.1f}, "
      f"{percent(kane[2], full[2]):.1f} %")
print(f"Two-band decay rate, 2 to 3 tau: {kane_rate:.4f} /tau")
print(f"Bowing: {bowing:.2f} eV; gap change at tau: "
      f"{percent(bowed_gap, full[2]):.3f} %")
print(f"Barrier/well diffusivity ratio: {d_ratio:.1f}")
print(f"Varying-D gap change at tau, 2 tau: {percent(varied_gap[2], full[2]):.2f}, "
      f"{percent(varied_gap[3], full[3]):.2f} %")
print(f"Varying-D decay rate, 3 to 4 tau: {varied_rate:.4f} /tau")
print(f"Atomic layers per period: {layers}; rate change: "
      f"{100*(layer_rate-1):.2f} %")
print(f"Activation energy: {activation:.1f} eV; furnace error: {furnace_error:.0f} K")
print(f"Diffusivity change from furnace error: {100*(d_factor-1):.1f} %")
print(f"Thermal energy at {T_use:.0f} K: {1000*thermal:.2f} meV")
print(f"Gap equals thermal energy at: {tau*np.log(gap0/thermal)/3600:.2f} h")
print(f"Scattering time: {scatter_time*1e12:.1f} ps; "
      f"broadening: {1000*broadening:.2f} meV")
print(f"Gap equals broadening at: {tau*np.log(gap0/broadening)/3600:.2f} h")
print(f"Diffusion length sqrt(2Dt) at 2 tau: {diffusion_length:.2f} nm")
print("all good")
```

Running it gives:

```
Period, barrier width: 8.0, 4.0 nm
Al fraction in barriers: 0.20
Band-edge slope: 0.80 eV per unit Al fraction
Band-edge step U: 160.0 meV
Electron mass: 0.067 electron masses
Interdiffusivity: 1.0e-18 cm2/s = 1.0e-04 nm2/s
Anneal temperature: 850 C
Decay time tau: 16211 s = 4.503 h
Gap half-life: 3.121 h
Zone-boundary energy E0: 87.69 meV
Initial V1: 50.93 meV; V1/(8 E0): 0.0726
Initial gap from formula: 101.86 meV
Gaps: formula / full constant-mass / two-band model
t=0.00 tau (0.00 h): 101.859 / 101.006 / 98.607 meV
t=0.25 tau (1.13 h): 79.328 / 79.064 / 77.343 meV
t=1.00 tau (4.50 h): 37.472 / 37.452 / 36.695 meV
t=2.00 tau (9.01 h): 13.785 / 13.788 / 13.515 meV
t=3.00 tau (13.51 h): 5.071 / 5.073 / 4.973 meV
t=4.00 tau (18.01 h): 1.866 / 1.867 / 1.830 meV
Full/formula difference at t=0: -0.84 %
Full/formula difference at tau, including grid error: -0.052 %
Third-harmonic survival at 0.25 tau: 0.1057
Cosine test V1/E0: 0.50; fractional loss: 0.00389
Long period: 20.0 nm; E0: 14.03 meV
Long-period V1/(8 E0): 0.454
Long-period full initial gap: 76.07 meV
Long-period full/formula difference: -25.3 %
Mass slope: 0.083 electron masses per unit Al fraction
Varying-mass gap change at 0, tau: 11.5, 10.8 %
Varying-mass decay rate, 2 to 3 tau: 0.9999 /tau
Two-band gap, valence step: 1.42, 0.09 eV
Two-band gap change at 0, tau: -2.4, -2.0 %
Two-band decay rate, 2 to 3 tau: 0.9997 /tau
Bowing: 0.20 eV; gap change at tau: -0.031 %
Barrier/well diffusivity ratio: 2.0
Varying-D gap change at tau, 2 tau: 0.10, -0.08 %
Varying-D decay rate, 3 to 4 tau: 0.9999 /tau
Atomic layers per period: 28; rate change: -0.42 %
Activation energy: 4.0 eV; furnace error: 5 K
Diffusivity change from furnace error: 20.1 %
Thermal energy at 300 K: 25.85 meV
Gap equals thermal energy at: 6.17 h
Scattering time: 0.2 ps; broadening: 3.29 meV
Gap equals broadening at: 15.46 h
Diffusion length sqrt(2Dt) at 2 tau: 2.55 nm
all good
```
